# Arrhenius Reaction in a Linear Ramp: E2 and the Peak Formula

## 1. What goes wrong without the result

A spike anneal heats a wafer to a peak temperature and lets it cool at once. There is no hold. If the diffusion or reaction is estimated as "rate at the peak times hold time", the answer is zero, which is wrong. If the hold time is replaced by the whole duration of the ramps, the answer is far too large. For the spike treated below, the wafer spends $450/250+450/75=7.8$ s above 873 K, yet the diffusion it suffers equals that of about 0.70 s at the peak.

The right time follows from integrating the rate over the ramp. The integral can be written through a standard function, and its expansion gives a short formula containing the factor $1-2k_BT/E$.

## 2. The model and the exact integral

Let the rate obey

$$k(T)=A\,e^{-E/k_BT},\qquad E>0,$$

with $A$ and $E$ independent of temperature. Here $k$ is the rate and $k_B$ is Boltzmann's constant. The temperature rises as $T=\beta t$, from absolute zero at $t=0$ to $T_p$ at $t_p=T_p/\beta$. Starting at absolute zero is a mathematical convenience; section 6 shows what it costs.

The accumulated reaction is

$$\Theta=\int_0^{t_p}k\,dt .$$

For a first-order reaction, the unreacted number $n$ obeys $dn/dt=-kn$. Hence $n=n_0e^{-\Theta}$, and the reacted fraction is $1-e^{-\Theta}$. For diffusion, $k$ is replaced by the diffusivity $D$, and the integral is a diffusion budget with the unit of area.

Since $dt=dT/\beta$,

$$\Theta=\frac{A}{\beta}\int_0^{T_p}e^{-E/k_BT}\,dT .$$

Define $x=E/k_BT_p$ and substitute $T=T_p/u$. Then $E/k_BT=xu$ and $dT=-T_p\,du/u^2$. The limit $T=0$ becomes $u=\infty$, and $T=T_p$ becomes $u=1$. The minus sign reverses the limits:

$$\Theta=\frac{AT_p}{\beta}\int_1^\infty\frac{e^{-xu}}{u^2}\,du=\frac{AT_p}{\beta}\,E_2(x).$$

The functions used here are the exponential integrals

$$E_n(x)=\int_1^\infty\frac{e^{-xu}}{u^n}\,du .$$

The subscript distinguishes them from the activation energy $E$. Up to this point nothing has been approximated.

As a test, the time integral was evaluated numerically for three sets of $(E,T_p,\beta)$: (3.5 eV, 1323 K, 250 K/s), (1.0 eV, 600 K, 10 K/s) and (0.3 eV, 900 K, 1000 K/s). It agreed with the $E_2$ form to better than one part in $10^8$ each time.

## 3. The correction factor and its error

Integrate $E_n$ by parts, integrating the exponential and differentiating the power:

$$E_n(x)=\left[-\frac{e^{-xu}}{x\,u^n}\right]_1^\infty-\frac nx\int_1^\infty\frac{e^{-xu}}{u^{n+1}}\,du
=\frac{e^{-x}}{x}-\frac nx E_{n+1}(x).$$

The boundary term vanishes at infinity and gives $+e^{-x}/x$ at $u=1$. Use this for $n=2$, then for $n=3$:

$$E_2=\frac{e^{-x}}x-\frac2x\left(\frac{e^{-x}}x-\frac3xE_4\right)
=\frac{e^{-x}}x\left(1-\frac2x\right)+\frac6{x^2}E_4 .$$

Take out the common factor $e^{-x}/x$:

$$E_2(x)=\frac{e^{-x}}x\left(1-\frac2x+R\right),\qquad R=\frac6{x^2}\,x e^xE_4(x).$$

For $u>1$ we have $0<u^{-4}<1$, so $0<E_4(x)<\int_1^\infty e^{-xu}du=e^{-x}/x$. Therefore

$$0<R<\frac6{x^2}.$$

Insert this in $\Theta$. Because $Ae^{-x}=k(T_p)$ and $T_p/x=k_BT_p^2/E$,

$$\boxed{\Theta=k(T_p)\,\frac{k_BT_p^2}{\beta E}\left(1-\frac{2k_BT_p}{E}+R\right)}$$

The peak formula without the bracket is the leading approximation for $x\gg1$. The term $-2k_BT_p/E$ is its first correction. Dropping $R$ leaves a result that is too small, by less than $6/x^2$ of the leading value.

The bounds on $R$ were tested against direct numerical integration at $x=3,8,20,30,60$ and $400$, and they held at each value.

**Where the formula fails.** At $x=3$ the corrected factor is $1/3$, while the bound on the error is $2/3$, so the formula has no guaranteed accuracy there. At $x=2$ the factor vanishes, although $\Theta$ is positive. For $x\to0$ the integral gives $E_2\to\int_1^\infty u^{-2}du=1$, hence $\Theta\to AT_p/\beta=At_p$: the barrier no longer matters and the rate is $A$ for nearly the whole ramp. For small or moderate $x$ one should evaluate $E_2$ itself. To guarantee an error below 1% of the leading value from the bound alone, one needs $6/x^2<0.01$, or $x>24.5$.

**More terms.** Repeating the integration by parts gives

$$x e^xE_2(x)\sim1-\frac2x+\frac6{x^2}-\frac{24}{x^3}+\cdots,$$

with general term $(-1)^n(n+1)!/x^n$. Each term is $(n+1)/x$ times the one before it in size. The terms shrink while $n+1<x$ and grow afterwards, so the series diverges at any finite $x$. It is an asymptotic series: useful when cut off early, but not a convergent representation.

**A prefactor that depends on temperature.** If $A=aT^m$ with $m\ge0$, the same substitution gives

$$\int_0^{T_p}T^me^{-E/k_BT}dT=T_p^{m+1}E_{m+2}(x).$$

The integration by parts with $n=m+2$ then gives the factor $1-(m+2)/x$ to first order. The number 2 in the correction is therefore not universal: it holds for a constant prefactor and a ramp that is linear in time, and it can change with the prefactor or with the shape of the ramp. If the ramp rate varies as $T^j$, with $\beta$ now its value at the peak, then $dt\propto T^{-j}dT$, which acts like $m=-j$. The integral still converges and the first-order factor becomes $1-(2-j)/x$. For $j=2$ the correction vanishes, and for $j=4$ it is $1+2/x$.

## 4. Why the correction is negative

Measure temperature downward from the peak by $y=(T_p-T)/T_p$. Then

$$\frac E{k_BT}=\frac x{1-y}=x+xy+xy^2+xy^3+\cdots .$$

The linear term makes the rate fall by a factor $e$ when the temperature drops by

$$W=\frac{T_p}x=\frac{k_BT_p^2}E .$$

This is the thermal width of the reaction. A ramp crosses it in the time $W/\beta$, which is the leading formula.

The quadratic term makes the rate fall faster still. The important range is $y\sim1/x$, where $xy^2\sim1/x$ is small. Expanding that part of the exponential and extending the upper limit to infinity, which costs an exponentially small amount, gives

$$\int_0^1e^{-x/(1-y)}dy\simeq e^{-x}\int_0^\infty e^{-xy}\left(1-xy^2\right)dy
=e^{-x}\left(\frac1x-x\,\frac{2}{x^3}\right)=\frac{e^{-x}}x\left(1-\frac2x\right).$$

The omitted terms $xy^3$ and $(xy^2)^2/2$ are both of order $1/x^2$. They contribute to the next correction.

So the first correction comes from the curvature of $1/T$. A different ramp confirms this reading. Let $s$ be the time before the peak, and let

$$\frac1T=\frac1{T_p}+\frac{\beta s}{T_p^2}.$$

At $s=0$ its heating rate is again $\beta$, but now $E/k_BT=x+\beta s/W$ is linear in time. Hence

$$\int_0^\infty\frac{k}{k(T_p)}\,ds=\int_0^\infty e^{-\beta s/W}ds=\frac W\beta,$$

with no correction factor. At equal $s$ this ramp has $T=T_p/(1+\beta s/T_p)$, which is above $T_p-\beta s$. The linear ramp is colder before the peak and accumulates less.

## 5. From one ramp to a spike

Let the wafer heat at $\beta_\uparrow$ and cool at $\beta_\downarrow$, both positive. On the cooling leg $dt=-dT/\beta_\downarrow$, and the temperature runs from $T_p$ to zero. Reversing the limits removes the minus sign, so the leg gives the same integral with its own rate. Define the equivalent time by $\Theta=k(T_p)\,t_{eq}$. Then

$$t_{eq}=W\left(\frac1{\beta_\uparrow}+\frac1{\beta_\downarrow}\right)\left(1-\frac2x+R\right).$$

The slower leg dominates. A hold of duration $t_h$ at the peak would add $t_h$. At fixed $T_p$ and $E$, the bracket cancels from the ratio of two spikes with different ramp rates, provided all legs are linear and there is no hold; it matters for the absolute amount.

**A rounded peak.** The formula assumes a sharp corner. The opposite limit is a smooth maximum, $T\simeq T_p-ct^2/2$, that stays parabolic over a temperature drop of several $W$. To leading order in $1/x$, the rate relative to the peak is $e^{-ct^2/2W}$, and

$$t_{eq}\simeq\int_{-\infty}^{\infty}e^{-ct^2/2W}dt=\sqrt{\frac{2\pi W}{c}} .$$

A sharp spike thus has $t_{eq}\propto W$, and a round one has $t_{eq}\propto\sqrt W$. The corner formula applies when the rounded region spans a temperature drop much smaller than $W$.

## 6. Worked example: a boron marker in silicon

Consider a thin layer of boron grown into silicon, with peak concentration $10^{18}$ cm$^{-3}$ and no implantation damage. Its profile is Gaussian with standard deviation $\sigma_0=3$ nm. The diffusivity has a prefactor of 1 cm$^2$/s and $E=3.5$ eV, which are rough typical values. The wafer is heated at 250 K/s to 1323 K and cooled at 75 K/s.

**Equivalent time.** At the peak $k_BT_p=0.1140$ eV, so

$$x=\frac{3.5}{0.1140}=30.7,\qquad W=\frac{1323\ \text{K}}{30.7}=43.1\ \text{K}.$$

The leading formula gives

$$t_{eq}\simeq43.1\left(\frac1{250}+\frac1{75}\right)\text{s}=0.747\ \text{s}.$$

The first correction is $2/x=0.065$, so the corrected time is $0.747\times0.935=0.698$ s. The full integral gives 0.7025 s, of which 0.162 s comes from heating and 0.540 s from cooling. Relative to the full integral, the leading formula is 6.3% too high and the corrected one 0.6% too low. The full factor is 0.9405, so $R=0.9405-0.9349=0.0056$, below the bound $6/x^2=0.0064$.

The heating ramp that is linear in $1/T$ would give 0.172 s instead of 0.162 s, as section 4 requires. The top 100 K of the spike supplies 93% of the budget.

**Broadening.** If $D$ depends on time but not on position or concentration, the diffusion equation is

$$\frac{\partial C}{\partial t}=D(t)\frac{\partial^2C}{\partial z^2}.$$

With the new variable $\tau=\int D\,dt$ it becomes $\partial C/\partial\tau=\partial^2C/\partial z^2$, which has constant diffusivity 1. A Gaussian then stays Gaussian, and its variance grows by $2\tau$:

$$\sigma^2=\sigma_0^2+2\int D\,dt .$$

At the peak $D=4.65$ nm$^2$/s, so the budget is $4.65\times0.7025=3.27$ nm$^2$, or $3.27\times10^{-14}$ cm$^2$. Hence

$$\sigma=\sqrt{3.00^2+2\times3.27}\ \text{nm}=3.94\ \text{nm}.$$

The number of boron atoms is conserved, so the height falls by the factor $\sigma_0/\sigma=0.761$. As a test, the diffusion equation was solved on a grid of 0.25 nm spacing, from 1 s before the peak to 5 s after it. The height ratio was also 0.761. The diffusion equation itself assumes that each boron atom makes many short migration steps. Suppose instead that boron moves in rare events, each displacing it in depth by $z$ with probability density $e^{-|z|/\lambda}/2\lambda$ and hence variance $2\lambda^2$. The mean number of events is then the budget divided by $\lambda^2$. The variance still grows by twice the budget, but the profile is not Gaussian: the height ratio is 0.769 for $\lambda=0.5$ nm, 0.789 for $\lambda=1$ nm and 0.843 for $\lambda=2$ nm. Read as the height of a Gaussian, these correspond to a budget smaller by 5%, 17% and 44%. The values of $\lambda$ are illustrative, not measured.

**The real starting temperature.** For a ramp that starts at $T_0$, the integral is $T_pE_2(x)-T_0E_2(x_0)$ with $x_0=E/k_BT_0$. If both legs end at 873 K, the missing part is $6\times10^{-8}$ of the budget. Absolute zero is therefore a harmless starting point here. This figure covers the ramps; a long soak at 873 K would have to be added separately.

**Error in the peak temperature.** Raising $T_p$ at fixed $\beta$ adds $k(T_p)\,dT_p/\beta$ to each leg. Dividing by $\Theta$ for that leg gives

$$\frac{d\ln\Theta}{dT_p}=\frac1{W(1-2/x+R)}=\frac1{43.1\times0.9405\ \text{K}}=0.0247\ \text{K}^{-1}.$$

Over 3 K this compounds to a factor of about $e^{3\times0.0247}=1.077$, so a peak 3 K too hot raises the budget by 7.7%. Using the leading formula in place of the full integral has the same effect as a peak error of 2.5 K. The correction is thus worth making in a calculation for linear ramps, but a measurement of one spike can reveal it only if the peak temperature is known to better than a few kelvin and $D$ to better than a few percent. At fixed prefactor, a change of 7 meV in $E$ has the same effect as the whole correction.

**Rounding.** Replace the corner by a parabolic cap lasting 0.5 s, joined smoothly to both ramps, with the peak temperature held fixed. The budget rises by 31%, to an equivalent time of 0.922 s, which neither the corner formula nor $\sqrt{2\pi W/c}=0.645$ s reproduces. A cap of 0.09 s already raises it by 6%. The sign depends on what is held fixed: if the two ramps stay in place and the 0.5 s cap cuts off the corner, the peak falls by 14 K and the budget falls by 8%. The cap has curvature $c=(250+75)/0.5=650$ K/s$^2$, and on the heating side it spans $250^2/(2\times650)=48$ K. This is comparable to $W=43$ K, so the sharp-corner condition is not met on that side. For such a spike, the shape of the peak matters more than the factor $1-2k_BT/E$.

## 7. The example beside a real anneal

A peak near 1050 °C, heating at a few hundred K/s and cooling at several tens of K/s are roughly typical of lamp spike anneals. The cooling, however, need not be linear in time. A wafer that loses heat only by radiation to cold surroundings, with constant heat capacity and emissivity and a temperature uniform through its thickness, has $dT/dt\propto-T^4$, the case $j=4$ of section 3. With 75 K/s at the peak, the cooling leg then gives 0.613 s instead of 0.540 s, and the spike, with the heating leg kept linear, 0.775 s. The leading formula is then 3.7% too low, and the formula with $1-2/x$ about 10% too low. Uniform temperature is itself an approximation. Take a wafer 775 µm thick with thermal conductivity 24 W/(m K) and heat capacity 2.25 J/(cm$^3$ K), radiating from both faces, with the same mean rates and the lamps switched off abruptly. Referred to the peak temperature of the face that carries the boron, the equivalent time is then about 0.70 s if the lamps heat that face, 0.755 s if they heat both faces and 0.79 s if they heat the other face. For the uniform wafer, warm walls lengthen the cooling leg further: for walls at 900 K it gives 0.642 s over the first minute if the net rate at the peak is kept at 75 K/s, and 0.817 s if the emissivity is kept, so that the net rate falls to 59 K/s; the wafer then stays near 900 K, and an hour there adds only 0.002 s. The sign of the correction on the dominant leg thus depends on the shape of the cooling curve, and for a real anneal the measured temperature trace should be integrated. The lightly doped, unimplanted marker is the favourable part of the example. Real implanted junctions break it in two ways.

The first is doping. Boron diffuses faster when holes are plentiful. If it moves through neutral and singly positive defects and the holes are not degenerate, the enhancement is at most $p/n_i$, where $p$ is the hole density and $n_i$ the intrinsic carrier density. Neutrality, $p=N+n$, together with $pn=n_i^2$ gives

$$\frac p{n_i}=\frac N{2n_i}+\sqrt{\left(\frac N{2n_i}\right)^2+1}.$$

With the rough value $n_i=9.3\times10^{18}$ cm$^{-3}$ at the peak, the marker has $p/n_i=1.055$. This raises $D$ by at most 5.5% there.

A gradient of holes also sets up an electric field $(k_BT/q)\,p'/p$, where $q$ is the elementary charge and the prime means $d/dz$. It adds the drift flux $-DN\,p'/p$ of the negative boron ions to the diffusion flux $-DN'$. The formula for $p$ gives $dp/dN=p/\sqrt{N^2+4n_i^2}$, so the field multiplies the flux by

$$1+\frac{N}{\sqrt{N^2+4n_i^2}},$$

which is 1.054 for the marker. Together the two neglected enhancements are at most about 11% at the peak temperature, 14% at 1280 K and 20% at 1223 K, where $n_i$ is smaller. With both included at their upper limit, the height ratio of the marker is 0.747 instead of 0.761. Local neutrality overstates the effect here, because the Debye length at the peak, about 2 nm, is comparable to $\sigma_0$. With the potential taken from Poisson's equation, $p/n_i$ at the centre is about 1.04 and the height ratio is 0.751, the same shift as using the leading formula for the time. For a junction with $N=10^{20}$ cm$^{-3}$ of active boron, these nondegenerate formulas give $p/n_i\approx11$ and a field factor of nearly 2. At that density $p$ is comparable to the effective density of states of the valence band; with Fermi–Dirac statistics $p/n_i$ stays near 11, because neutrality fixes $p\approx N$, but the positive defects then follow $e^{(E_i-E_F)/k_BT}$, with $E_F$ the Fermi level and $E_i$ its intrinsic position. This factor rises to roughly 12–15 and the field factor to 2.1–2.3, depending on that density of states. Both depend on concentration, so the profile does not stay Gaussian.

The second is implantation damage, which releases silicon interstitials that carry boron along. Suppose a dose $Q$ of interstitials starts at depth $R_p$ and finally drains to a perfectly absorbing surface. Let $D_I$ be their diffusivity, $C_I$ their excess concentration and $M(z)=\int D_IC_I\,dt$. Integrating their diffusion equation over all time gives

$$M''=-Q\,\delta(z-R_p),\qquad M(0)=0,\qquad M'=0\ \text{deep in the wafer}.$$

Thus $M=Qz$ above the source and $M=QR_p$ below it. If boron moves entirely by interstitials, its extra diffusivity is $D\,C_I/C_I^*$, where $C_I^*$ is the equilibrium concentration. With the ratio $D/(D_IC_I^*)$ taken at the peak temperature, the extra budget for a marker below the source is

$$D\,\frac{QR_p}{D_IC_I^*}=4.65\ \text{nm}^2/\text{s}\times\frac{10^{14}\times2\times10^{-6}\ \text{cm}^{-1}}{2.1\times10^7\ \text{cm}^{-1}\text{s}^{-1}}\approx45\ \text{nm}^2$$

for $Q=10^{14}$ cm$^{-2}$ and $R_p=20$ nm. That is about 14 times the intrinsic budget. The value of $D_IC_I^*$ is rough, and interstitials may remain in clusters or deep in the wafer when the spike ends, which lowers the figure; $M$ reaches $QR_p$ only at depths small compared with the diffusion length of the interstitials. A surface that absorbs imperfectly raises the figure: the condition $M(0)=LM'(0)$, with a recombination length $L$, gives $M=Q(R_p+L)$ below the source, twice as much for $L=20$ nm. The ratio $D/(D_IC_I^*)$ grows at lower temperature, which raises it: the same dose drained at 1223 K would give about 130 nm$^2$, and at 1123 K about 430 nm$^2$. Free interstitials would reach a surface 20 nm away early in the heating ramp, where the ratio is larger still. Taking the ratio at the peak therefore assumes that clusters hold the dose until the wafer is near its peak temperature. This is an estimate of size under that assumption and not a prediction.

The integral over the ramp is unaffected by these effects as mathematics, but its input is a single Arrhenius rate. In the marker wafer the doping enhancements act like a budget larger by 6–9% when judged by the height of the marker and by about 4% when judged by its variance, which is comparable to the correction itself. The rough prefactor and $E$ are less certain still, since published fits of the intrinsic boron diffusivity differ by tens of percent at this temperature. A migration length of 1 nm or more would shift the height in the opposite direction by more than the correction. In a wafer freshly implanted at a dose like the one above, the intrinsic diffusivity is the wrong rate, and no correction to the peak formula repairs it; the estimate scales with $Q$ and, with the ratio taken at the peak, falls to the size of the correction only near $5\times10^{11}$ cm$^{-2}$. The numerical output below lists the inputs and the results for the linear and rounded spikes.

## Table of computed values

```
Diffusivity prefactor: 1.0 cm2/s
Activation energy E: 3.50 eV
Peak temperature: 1323 K
Heating rate: 250 K/s
Cooling rate: 75 K/s
Thermal energy kT at peak: 0.11401 eV
x = E/kT at peak: 30.700 (no unit)
Temperature width kT^2/E: 43.09 K
First correction 2kT/E: 0.06515 (no unit)
Factor 1-2kT/E: 0.93485 (no unit)
Full factor x exp(x) E2(x): 0.94050 (no unit)
Remainder bound 6/x^2: 0.00637 (no unit)
Equivalent time, leading: 0.7470 s
Equivalent time, corrected: 0.6983 s
Equivalent time, full integral: 0.7025 s
  heating leg, full integral: 0.1621 s
  cooling leg, full integral: 0.5404 s
Error of leading formula: 6.33 %
Error of corrected formula: -0.60 %
Heating leg, ramp linear in 1/T: 0.1724 s
Diffusivity at peak: 4.648 nm2/s
Diffusion budget: 3.265 nm2
Diffusion budget, converted: 3.265e-14 cm2
Marker sigma before: 3.00 nm
Marker sigma after: 3.94 nm
Marker height ratio, formula: 0.7613 (no unit)
Marker height ratio, grid: 0.7614 (no unit)
Budget share from top 100 K: 93.0 %
Peak error imitating the correction: 2.49 K
Real start and end temperature: 873 K
Budget share below that temperature: 5.96e-08 (no unit)
Assumed peak temperature error: 3 K
Budget change from that error: 7.7 %
Duration of rounded cap: 0.5 s
Budget change from rounding: 31.3 %
Marker boron concentration: 1.0e+18 cm-3
Intrinsic carrier density at peak: 9.31e+18 cm-3
Largest hole enhancement p/n_i: 1.055 (no unit)
Nearby implant, released interstitials: 1.0e+14 cm-2
Nearby implant, depth: 20 nm
Interstitial transport D_I C_I*: 2.09e+07 cm-1 s-1
Extra budget from that implant: 44.5 nm2
Extra budget / intrinsic budget: 13.6 (no unit)
```
